# Gated perimeter of three nanosheets and two trigate fins

**Question**

I am comparing two transistor cross-sections. One has three stacked nanosheets, each 30 nm wide and 5 nm thick, with the gate all the way around. The other has two trigate fins, each 50 nm high and 6 nm wide.

For a fin I first wrote \(2(50+6)=112\) nm, as for any rectangle, but I doubt that the bottom should count. For the stack I don't know whether the faces between neighbouring sheets count once, twice or not at all. Which device has the larger total gated perimeter, and does that device also carry the larger current?

**Answer**

Count a length of body outline if gate metal faces it across the gate dielectric. That rule settles both doubts.

**The count**

A sheet of width \(w\) and thickness \(s\) has a gated top, bottom and two sides. The lower face of one sheet and the upper face of the next are separate surfaces, each with its own charge, so both count. This requires gate metal in the gap: the gap must be wider than two dielectric thicknesses. For \(N\) sheets,

\[
P_s=N(w+w+s+s)=2N(w+s).
\]

A fin of height \(H\) and width \(W\) is gated on two sidewalls and the top. Its base continues into the substrate and has no gate below it. Take \(H\) as the height that gate metal actually faces. If 50 nm is measured from the top of the isolation and 2 nm of dielectric also lines the isolation, the metal faces only 48 nm per sidewall and the two fins count \(2(96+6)=204\) nm. The numbers below assume that the full 50 nm is faced. Then \(M\) fins give

\[
P_f=M(H+H+W)=M(2H+W).
\]

Your 112 nm included one ungated base of 6 nm; the correct value is 106 nm. Thus

\[
P_s=3\times2(30+5)=3\times70=210\ \text{nm},
\]
\[
P_f=2(2\times50+6)=2\times106=212\ \text{nm}.
\]

In ångströms these are 2100 and 2120. The fins lead by 2 nm, or 0.95% of the sheet value. Sheets of width \(P_f/(2N)-s=212/6-5=30.33\) nm would draw level, so a third of a nanometre in width decides the order. I would call this a tie.

The space occupied is a separate question. If the fins repeat at a pitch of 26 nm, the pair spans \(26+6=32\) nm between its outer sidewalls, while the stack spans 30 nm. The perimeter per spanned width is then \(212/32=6.6\) for the fins and \(210/30=7.0\) for the sheets. The two agree at a fin pitch of \(212/7-6=24.3\) nm. These widths leave out the dielectric and gate metal beyond the outer sidewalls.

**From perimeter to charge**

Let the dielectric layers have thicknesses \(t_i\) and relative permittivities \(\kappa_i\). In atomic units, a surface charge of magnitude \(\sigma\) produces a field \(4\pi\sigma/\kappa_i\) in layer \(i\). Adding the voltage drops gives

\[
V=4\pi\sigma\sum_i\frac{t_i}{\kappa_i},
\qquad
c=\frac{\sigma}{V}=\frac{1}{4\pi\sum_i t_i/\kappa_i}.
\]

Here \(V\) is the overdrive, the gate voltage beyond threshold. If every face has the same \(c\) and \(V\), the charge per unit channel length is \(cVP\), and the charge ratio equals the perimeter ratio, \(210/212=0.991\).

Take 0.6 nm of interfacial oxide with \(\kappa=3.9\), then 2 nm of HfO2 with \(\kappa=20\), and \(V=0.4\) V. The stack is equivalent to \(3.9(0.6/3.9+2/20)=0.99\) nm of the interfacial oxide. It induces \(8.71\times10^{12}\) electrons per cm² on a flat face, which makes 18.3 electrons per nm of channel length for the sheets and 18.5 for the fins.

**Corners can reverse the order**

The product \(cVP\) treats every face as flat up to its edge. At a convex corner the gate reaches the body from more directions, and the capacitance is larger. The sheets have \(3\times4=12\) such corners, the fins \(2\times2=4\).

For one dielectric of thickness \(t\) and square corners, the extra capacitance can be found by mapping the L-shaped dielectric onto the upper half of a complex \(u\)-plane. Put the body corner at \(u=0\), the distant ends of the two arms at \(u=\pm1\), and the gate corner at infinity. A boundary point with interior angle \(\alpha\) contributes a factor with exponent \(\alpha/\pi-1\). The dielectric angle at the body corner is \(3\pi/2\), giving exponent \(1/2\); each distant end has angle zero, giving \(-1\). Hence

\[
\frac{dz}{du}=A\,\frac{u^{1/2}}{u^2-1}.
\]

At large \(u\) this falls as \(u^{-3/2}\), so \(z\) approaches its limit as \(u^{-1/2}\). That turns the angle \(\pi\) into \(\pi/2\), as the gate corner requires.

Near \(u=1\), \(dz/du\approx A/[2(u-1)]\). A small half-circle around this point crosses the arm and changes \(z\) by an amount of size \(\pi|A|/2\). This must equal \(t\), so \(|A|=2t/\pi\).

The distance from the body corner along one arm to the point \(u=q\), with \(0<q<1\), follows from \(u=v^2\):

\[
x=\frac{2t}{\pi}\int_0^{\sqrt q}\frac{2v^2}{1-v^4}\,dv
=\frac{2t}{\pi}\int_0^{\sqrt q}\left(\frac1{1-v^2}-\frac1{1+v^2}\right)dv,
\]
\[
x=\frac{2t}{\pi}\left(\operatorname{artanh}\sqrt q-\arctan\sqrt q\right).
\]

The body occupies \(-1<u<1\) on the real axis, and the gate the rest. The function \(\Omega=\pi^{-1}\ln[(1+u)/(1-u)]\) has imaginary part 0 on the body and 1 on the gate, so its imaginary part is the normalized voltage drop. By the Cauchy–Riemann equations, the change of its real part along the body is the flux per volt and per unit permittivity:

\[
F=\frac1\pi\ln\frac{1+q}{1-q}.
\]

A flat face of length \(x\) would give \(x/t\). Far along the arm, \(q\to1\), and

\[
\operatorname{artanh}\sqrt q=\ln(1+\sqrt q)-\tfrac12\ln(1-q)
\to\ln2-\tfrac12\ln(1-q),
\]

while \(\arctan\sqrt q\to\pi/4\). Therefore

\[
F-\frac{x}{t}\to
\frac{\ln2-\ln(1-q)}{\pi}
-\left[\frac{2\ln2-\ln(1-q)}{\pi}-\frac12\right]
=\frac12-\frac{\ln2}{\pi}.
\]

The logarithms that grow without limit cancel. Two arms meet at the corner, so each corner acts like an added flat width

\[
\delta=t\left(1-\frac{2\ln2}{\pi}\right)\approx0.559\,t.
\]

The result needs arms long enough for the field to become uniform before the next corner. For \(t=2\) nm it gives 1.117 nm, and a direct numerical solution of Laplace's equation gives the same value to the digits shown.

The two-layer stack needs its own numerical solution, which yields \(\delta\approx0.80\) nm for both body shapes. The effective widths become

\[
210+12(0.80)\approx219.6\ \text{nm},\qquad
212+4(0.80)\approx215.2\ \text{nm}.
\]

Now the sheets lead by 2%. The reversal occurs once the eight additional sheet corners make up 2 nm, that is, for \(\delta>0.25\) nm. This calculation treats the body as a conductor with sharp corners and lets no field enter the isolation at the fin base. Field there could change the fin charge by an amount comparable with the 2% lead, so the reversal belongs to this idealized model and is not a prediction for a real pair of devices.

Rounding changes the outline itself. An arc of radius \(r\) replaces two straight pieces of total length \(2r\) by a length \(\pi r/2\), a loss of \((2-\pi/2)r\) per corner. For \(r=1\) nm the geometric perimeters fall to 204.8 nm for the sheets and 210.3 nm for the fins. These are lengths, not capacitances; the field at a rounded corner would need a new solution.

**Why equal perimeter need not mean equal current**

The sheets have 180 nm of horizontal and 30 nm of vertical face; the fins have 12 and 200 nm. In a crystal these can be different planes with different mobilities. Let vertical faces have \(\rho\) times the mobility of horizontal ones. With channel length, bias and charge per face area held equal, with contact resistance neglected, and with a lateral field low enough that drift velocity is proportional to mobility, the current ratio is

\[
\frac{I_s}{I_f}=\frac{180+30\rho}{12+200\rho}.
\]

For \(\rho=1\) this returns \(210/212\). For \(\rho=0.5\) it is \(195/112=1.74\), and for \(\rho=2\) it is \(240/412=0.58\). These \(\rho\) are illustrative choices, but they show that face orientation can outweigh a 1% difference in perimeter. In short channels the velocity saturates and the spread shrinks. With \(v=\mu E/(1+\mu E/v_{\rm sat})\), a horizontal-face mobility of 200 cm²/Vs, \(v_{\rm sat}=10^7\) cm/s and 0.4 V across 15 nm, the same \(\rho\) give about 1.11 and 0.93.

**Thin bodies are not ideal conductors**

An electron of mass \(m\) between hard walls a distance \(L\) apart must fit \(j\) half-waves, so \(k=j\pi/L\) and

\[
E_j=\frac{k^2}{2m}=\frac{\pi^2j^2}{2mL^2}.
\]

I use a model channel with masses 0.9 and 0.2 electron masses. With the heavy mass across the body, the lowest level is 0.0167 eV in the 5 nm sheet and 0.0116 eV in the 6 nm fin. Confinement along the long side is weaker and is left out here. The thin side alone makes the sheet threshold about 0.005 V higher, if the heavy mass lies across both bodies. For silicon-like valleys with (100) sheet faces and (110) fin sidewalls, the mass across the fin is \(2(0.9)(0.2)/(0.9+0.2)\approx0.33\). The fin level is then 0.032 eV, and the sign reverses. If the light mass sets the lowest level, the difference is 0.023 V, about 6% of the overdrive.

Filling the levels also uses up voltage. With two gated faces and \(n\) electrons per body area, the dielectric drop is \(n/(2c)\). If the potential inside the body is taken as flat, the rest of the overdrive raises the Fermi energy \(E_F\), measured from the lowest level, so in atomic units

\[
V=E_F+\frac{n}{2c},
\qquad
\frac{n}{2cV}=1-\frac{E_F}{V}.
\]

A zero-temperature, flat-well estimate, with the same valley orientation in both devices, gives \(E_F=0.062\) eV for the sheet and 0.048 eV for the fin. The charge kept is \(1-0.062/0.4\approx0.845\) and \(1-0.048/0.4=0.880\) of the ideal value. In this model, at equal overdrive above each device's own threshold, the sheet-to-fin charge ratio falls from 0.991 to 0.951.

That fall should not be carried over to the real devices, because the well is not flat at this charge. Spread evenly through a 5 nm body of relative permittivity 12, the charge would bend the potential by about 0.14 eV between the faces and the middle, more than \(E_F\) itself. The bending itself uses up gate voltage, so the flat well overstates the charge in both bodies. With charge and potential solved together, the same model at zero temperature keeps only about 0.62 of the ideal charge in each body, and the ratio returns to about 1.00. A reliable ratio also needs a finite temperature, since \(kT\) is 0.0259 eV at 300 K and 0.0345 eV at 400 K, not far below these Fermi energies.

**Beside a real device**

The dimensions and dielectric stack are roughly those of HfO2-gated logic transistors; the material constants are rough typical values. The overdrive alone gives flat-face fields of 4.0 MV/cm in the interfacial oxide and 0.8 MV/cm in HfO2, below rough breakdown values of 10 and 4 MV/cm. Fields are higher near the sharp convex corners of the body. A flat-barrier estimate at one electron energy gives a tunnelling probability of about \(7\times10^{-9}\) per attempt. The gate voltage tilts the barrier and raises this value, and a probability is not yet a leakage current. Real devices depart from the simple count through rounded corners, thin-body charge and unequal face mobilities. In the estimates above, rounding changes the ratio of geometric perimeters by less than 2%, and the mobility ratios tried change the current ratio by tens of percent in a long channel and by roughly ten percent in a short one. The effect of thin-body charge is left open, because the flat-well model is too simple to settle it.

So, if gate metal faces their full 50 nm height, the fins have the larger geometric perimeter, by 2 nm, but that lead is too small to tell you which device carries more current. The numerical output below lists the main values used.

## Computed results

```
Sheets: 3, width 30 nm, thickness 5 nm
Fins: 2, height 50 nm, width 6 nm, pitch 26 nm
One sheet, one fin perimeter: 70, 106 nm
Sheet horizontal, vertical faces: 180, 30 nm
Fin horizontal, vertical faces: 12, 200 nm
Total sheet perimeter: 210 nm = 2100 angstrom
Total fin perimeter: 212 nm = 2120 angstrom
Fin minus sheet perimeter: 2 nm
Sheet/fin perimeter ratio: 0.9906
Fin lead relative to sheets: 0.952 %
Sheet width for equality: 30.33 nm
Outer width of fin pair: 32 nm
Sheet perimeter/outer width: 7
Fin perimeter/outer width: 6.625
Fin pitch for equal density: 24.29 nm
Interfacial oxide: 0.6 nm, relative permittivity 3.9
HfO2: 2.0 nm, relative permittivity 20.0
Equivalent oxide thickness: 0.99 nm
Overdrive: 0.4 V
Ideal electrons per face area: 8.71e+12 cm^-2
Ideal sheet electrons/length: 18.29 nm^-1
Ideal fin electrons/length: 18.46 nm^-1
Uniform test dielectric thickness: 2 nm
Uniform corner width, formula: 1.117 nm
Uniform corner width, Laplace: 1.117 nm
Layered corner width, sheet: 0.799 nm
Layered corner width, fin: 0.8 nm
Corner width needed to reverse order: 0.25 nm
Sheet effective electrical width: 219.6 nm
Fin effective electrical width: 215.2 nm
Sheet/fin electrical width ratio: 1.02
Corner radius: 1 nm
Rounded sheet perimeter: 204.8 nm
Rounded fin perimeter: 210.3 nm
Current ratio, vertical mobility x0.5: 1.741
Current ratio, vertical mobility x2: 0.5825
Mobility ratio for equal current: 0.9882
Channel masses: 0.9, 0.2 electron masses
Heavy-mass level, 5 and 6 nm: 0.0167, 0.0116 eV
Threshold difference, heavy mass: 0.00511 eV
Threshold difference, light mass: 0.023 eV
Fermi energy, sheet and fin: 0.0619, 0.0479 eV
Charge kept, sheet and fin: 0.845, 0.880
Sheet/fin charge after filling: 0.9511
kT at 300 K: 0.0259 eV
kT at 400 K: 0.0345 eV
Interfacial field, rough limit: 4.04, 10.0 MV/cm
HfO2 field, rough limit: 0.79, 4.0 MV/cm
Interfacial barrier, mass: 3.0 eV, 0.5 electron masses
HfO2 barrier, mass: 1.5 eV, 0.2 electron masses
Electron energy, metal depth: 0.05, 5.0 eV
Tunnelling transmission: 7e-09
```
